# The magnetic dipole hyperfine constant of a Dirac electron, derived twice: verification in Python

```python
"""Magnetic dipole hyperfine constant of a Dirac electron, point nuclear dipole.

Result under test (atomic units, mu0/4pi = 1/c^2):
    A = (g_I mu_N / c) * kappa/(j(j+1)) * integral of 2 P Q / r^2 dr
for the spinor psi = (P chi_kappa, i Q chi_-kappa)/r, integral P^2+Q^2 = 1.
kappa: Dirac quantum number (-1 for s1/2), j = |kappa|-1/2, g_I: nuclear
g factor, mu_N: nuclear magneton, H_eff = A I.J.
Hydrogenlike radial functions: r^gamma exp(-lam r) times a polynomial.
"""
import numpy as np
import sympy as sp
from math import factorial, sqrt, pi, log
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma as gamma_function, lpmv, roots_genlaguerre
from sympy.physics.hydrogen import R_nl

C = 1 / const.fine_structure
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
MU_N = const.m_e / (2 * const.m_p)                         # atomic units

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ALPHA = np.array([np.kron(PAULI[0], s) for s in PAULI])


def dirac_orbital(Z, n, kappa, c=C):
    """Null vector of the power-series form of the radial Dirac equations."""
    g = sqrt(kappa**2 - (Z / c)**2)
    nr = n - abs(kappa)
    x = Z / c / (nr + g)
    s = sqrt(1 + x * x)
    energy = -c**2 * x * x / (s * (1 + s))     # rest energy removed
    lam = sqrt(-energy * (2 + energy / c**2))
    size = nr + 1
    system = np.zeros((2 * (size + 1), 2 * size))
    for k in range(size + 1):                  # Q is scaled by Z/c here
        if k < size:
            system[2 * k, k] = -1
            system[2 * k, size + k] = kappa - g - k
            system[2 * k + 1, k] = g + k + kappa
            system[2 * k + 1, size + k] = -(Z / c)**2
        if k > 0:
            system[2 * k, k - 1] = -energy / Z
            system[2 * k, size + k - 1] = lam
            system[2 * k + 1, k - 1] = -lam
            system[2 * k + 1, size + k - 1] = -(2 + energy / c**2) * Z
    _, singular, vh = np.linalg.svd(system)
    assert singular[-1] < 1e-11 * singular[0]  # a bound solution exists
    orb = dict(Z=Z, kappa=kappa, g=g, lam=lam, energy=energy, c=c,
               p=vh[-1][:size], q=vh[-1][size:] * Z / c)
    norm = sqrt(moment(orb, "p", "p", 0) + moment(orb, "q", "q", 0))
    orb["p"], orb["q"] = orb["p"] / norm, orb["q"] / norm
    return orb


def moment(orb, first, second, power):
    """Integral of first*second*r^power by gamma functions."""
    total = 0.0
    for i, a in enumerate(orb[first]):
        for k, b in enumerate(orb[second]):
            e = 2 * orb["g"] + i + k + power + 1
            total += a * b * gamma_function(e) / (2 * orb["lam"])**e
    return total


def radial(orb, r):
    envelope = r**orb["g"] * np.exp(-orb["lam"] * r)
    return (envelope * np.polynomial.polynomial.polyval(r, orb["p"]),
            envelope * np.polynomial.polynomial.polyval(r, orb["q"]))


def hyperfine_formula(orb):
    """Constant multiplying J for a unit nuclear moment."""
    j = abs(orb["kappa"]) - 0.5
    return (orb["kappa"] / (j * (j + 1)) * 2 * moment(orb, "p", "q", -2)
            / orb["c"])


def harmonic(l, m, cos_theta, phi):
    if abs(m) > l:
        return np.zeros_like(phi, dtype=complex)
    k = abs(m)
    y = (sqrt((2 * l + 1) / (4 * pi) * factorial(l - k) / factorial(l + k))
         * lpmv(k, l, cos_theta) * np.exp(1j * k * phi))
    return y if m >= 0 else (-1)**k * np.conj(y)


def spin_angle(kappa, m, cos_theta, phi):
    l = kappa if kappa > 0 else -kappa - 1
    plus = sqrt((l + m + 0.5) / (2 * l + 1))
    minus = sqrt((l - m + 0.5) / (2 * l + 1))
    up, down = (plus, minus) if kappa < 0 else (-minus, plus)
    return np.array([up * harmonic(l, round(m - 0.5), cos_theta, phi),
                     down * harmonic(l, round(m + 0.5), cos_theta, phi)])


def spinor(orb, m, xyz):
    r = np.sqrt((xyz**2).sum(axis=0))
    cos_theta, phi = xyz[2] / r, np.arctan2(xyz[1], xyz[0])
    P, Q = radial(orb, r)
    return np.concatenate(
        [P / r * spin_angle(orb["kappa"], m, cos_theta, phi),
         1j * Q / r * spin_angle(-orb["kappa"], m, cos_theta, phi)])


def dirac_residual(orb, m):
    """Relative error of the Cartesian Dirac equation at one point."""
    c, Z = orb["c"], orb["Z"]
    point = np.array([[0.7], [-0.9], [1.1]]) / Z
    h = 1e-4 / Z
    kinetic = np.zeros((4, 1), dtype=complex)
    for axis in range(3):
        step = np.zeros((3, 1))
        step[axis] = h
        slope = (spinor(orb, m, point + step)
                 - spinor(orb, m, point - step)) / (2 * h)
        kinetic += -1j * c * ALPHA[axis] @ slope
    psi = spinor(orb, m, point)
    local = -Z / np.linalg.norm(point) - orb["energy"]
    rest = np.array([[0], [0], [-2 * c**2], [-2 * c**2]])
    return (np.linalg.norm(kinetic + (local + rest) * psi)
            / np.linalg.norm(kinetic))


def hyperfine_matrices(orb):
    """Matrices of c alpha.A over all m, unit moment along x, y, z."""
    power = 2 * orb["g"] - 2
    x, wx = roots_genlaguerre(8, power)
    r = x / (2 * orb["lam"])
    wr = wx * np.exp(x) * x**(-power) / (2 * orb["lam"]) * r**2
    u, wu = np.polynomial.legendre.leggauss(12)
    phi = np.arange(24) * 2 * pi / 24
    R, U, F = [a.ravel() for a in np.meshgrid(r, u, phi, indexing="ij")]
    weight = np.einsum("i,j,k->ijk", wr, wu, np.full(24, 2 * pi / 24)).ravel()
    S = np.sqrt(1 - U**2)
    xyz = np.array([R * S * np.cos(F), R * S * np.sin(F), R * U])
    j = abs(orb["kappa"]) - 0.5
    states = np.array([spinor(orb, m, xyz) for m in np.arange(-j, j + 1)])
    matrices = []
    for unit in np.eye(3):
        A = np.cross(unit, xyz.T).T / (orb["c"]**2 * R**3)
        operator = orb["c"] * np.einsum("in,iab->abn", A, ALPHA)
        acted = np.einsum("abn,pbn->pan", operator, states) * weight
        matrices.append(np.tensordot(states.conj(), acted,
                                     axes=([1, 2], [1, 2])))
    return np.array(matrices)


def spin_matrices(j):
    m = np.arange(-j, j + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[:-1] * (m[:-1] + 1)), -1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j, np.diag(m)])


def coupled_levels(matrices, I):
    total = sum(np.kron(a, b) for a, b in zip(spin_matrices(I), matrices))
    return np.linalg.eigvalsh(total)


def partial_integral(orb, r_low, r_high):
    """Integral of 2PQ/r^2 between two radii, on a logarithmic variable."""
    def integrand(t):
        r = np.exp(t)
        P, Q = radial(orb, r)
        return 2 * P * Q / r
    return quad(integrand, log(r_low), log(r_high), epsabs=0,
                epsrel=1e-9, limit=300)[0]


def nonrelativistic(Z, n, kappa, c=C):
    """Contact term for s states, r^-3 term for l > 0; unit moment."""
    l = kappa if kappa > 0 else -kappa - 1
    j = abs(kappa) - 0.5
    r = sp.symbols("r", positive=True)
    R = sp.expand(sp.expand_func(R_nl(n, l, r, 1)))
    if l == 0:
        density = float(R.subs(r, 0))**2 * Z**3 / (4 * pi)
        return 8 * pi / 3 * density / c**2
    f = sp.lambdify(r, R, "numpy")
    inverse_cube = quad(lambda t: f(t)**2 / t, 0, 80, limit=200)[0] * Z**3
    return l * (l + 1) / (j * (j + 1)) * inverse_cube / c**2


Z = 45

# Operator integrated in three dimensions against the formula, many kappa.
rng = np.random.default_rng(1)
worst_equation = worst_matrix = worst_trial = 0.0
for kappa in (-4, -3, -2, -1, 1, 2, 3, 4):
    orb = dirac_orbital(Z, abs(kappa) + (kappa > 0), kappa)
    j = abs(kappa) - 0.5
    worst_equation = max(worst_equation, dirac_residual(orb, 0.5))
    a = hyperfine_formula(orb)
    M = hyperfine_matrices(orb)
    J = spin_matrices(j)
    worst_matrix = max(worst_matrix, np.abs(M - a * J).max() / abs(a))
    for I in (0.5, 1.5):
        expected = []
        for F in np.arange(abs(I - j), I + j + 0.5):
            shift = a / 2 * (F * (F + 1) - I * (I + 1) - j * (j + 1))
            expected += [shift] * round(2 * F + 1)
        error = np.abs(coupled_levels(M, I) - np.sort(expected)).max()
        assert error < 1e-8 * abs(a)
    # Radial functions that solve no wave equation: only angles matter.
    trial = dict(orb, p=rng.uniform(0.5, 1, 2), q=rng.uniform(0.5, 1, 2))
    b = hyperfine_formula(trial)
    worst_trial = max(worst_trial, np.abs(
        hyperfine_matrices(trial) - b * J).max() / abs(b))
assert worst_equation < 1e-6
assert worst_matrix < 1e-8
assert worst_trial < 1e-8

# Prefactor: atomic units against SI constants.
prefactor = MU_N / C * HARTREE * BOHR**2                   # eV angstrom^2
mu_n_si = const.physical_constants["nuclear magneton"][0]
prefactor_si = const.mu_0 / (4 * pi) * mu_n_si * const.c * 1e20
assert abs(prefactor / prefactor_si - 1) < 1e-7

# 1s closed form against direct quadrature of the radial functions.
ground = dirac_orbital(Z, 1, -1)
g = ground["g"]
closed = -2 * Z**3 / (C * g * (2 * g - 1))
direct = partial_integral(ground, 1e-20, 40 / Z)
assert abs(direct / closed - 1) < 1e-7

# Convergence at the origin: contributions of successive inner decades.
decade_ratio = {}
for charge in (110, 125):
    heavy = dirac_orbital(charge, 1, -1)
    decade_ratio[charge] = (partial_integral(heavy, 1e-9, 1e-8)
                            / partial_integral(heavy, 1e-8, 1e-7))
critical_Z = sqrt(3) / 2 * C
assert decade_ratio[110] < 1 < decade_ratio[125]
assert 110 < critical_Z < 125

print("Hydrogenlike Rh44+, point nucleus, Z =", Z)
print(f"speed of light: {C:.6f} a.u.")
print(f"nuclear magneton: {MU_N:.6e} a.u.")
print(f"prefactor mu_N/c: {prefactor:.6e} eV angstrom^2")
print(f"1s gamma: {g:.6f}")
print(f"1s ratio Q/P: {ground['q'][0] / ground['p'][0]:.6f}")
print(f"1s weight of Q^2: {moment(ground, 'q', 'q', 0):.6f}")
print(f"1s integral 2PQ/r^2, quadrature: {direct / BOHR**2:.4f} angstrom^-2")
print(f"1s integral 2PQ/r^2, closed form: {closed / BOHR**2:.4f} angstrom^-2")
print(f"1s enhancement 1/(gamma(2gamma-1)): {1 / (g * (2 * g - 1)):.6f}")

print("State table; energies per unit g_I; splitting for I = 1/2")
states = [("1s1/2", 1, -1), ("2s1/2", 2, -1), ("2p1/2", 2, 1),
          ("2p3/2", 2, -2), ("3d3/2", 3, 2), ("3d5/2", 3, -3)]
for name, n, kappa in states:
    orb = dirac_orbital(Z, n, kappa)
    j = abs(kappa) - 0.5
    assert dirac_residual(orb, 0.5) < 1e-6
    a = hyperfine_formula(orb)
    M = hyperfine_matrices(orb)
    assert np.abs(M - a * spin_matrices(j)).max() < 1e-8 * abs(a)
    assert a > 0
    a_nr = nonrelativistic(Z, n, kappa)
    # Slow-electron limit: c enlarged 100 times, corrections of order 1e-5.
    slow = hyperfine_formula(dirac_orbital(Z, n, kappa, 100 * C))
    assert abs(slow / nonrelativistic(Z, n, kappa, 100 * C) - 1) < 1e-4
    levels = coupled_levels(M, 0.5)
    splitting = levels[-1] - levels[0]
    integral = 2 * moment(orb, "p", "q", -2) / BOHR**2
    print(f"{name}: kappa = {kappa}, kappa/(j(j+1)) = "
          f"{kappa / (j * (j + 1)):.6f}")
    print(f"  integral 2PQ/r^2 = {integral:.4f} angstrom^-2")
    print(f"  A/g_I = {a * MU_N * HARTREE:.5e} eV, nonrelativistic "
          f"{a_nr * MU_N * HARTREE:.5e} eV, ratio {a / a_nr:.4f}")
    print(f"  splitting/g_I = {splitting * MU_N * HARTREE:.5e} eV")

a_ground = hyperfine_formula(ground) * MU_N * HARTREE
print(f"1s A/(g_I h): {a_ground * const.e / const.h / 1e12:.4f} THz")
mean_radius = moment(ground, "p", "p", 1) + moment(ground, "q", "q", 1)
inside_mean = partial_integral(ground, 1e-20, mean_radius) / direct
core_radius = 5e-5                                         # angstrom, chosen
inside_core = partial_integral(ground, 1e-20, core_radius / BOHR) / direct
print(f"1s mean radius: {mean_radius * BOHR:.6f} angstrom")
print(f"share of 1s integral inside mean radius: {100 * inside_mean:.2f} %")
print(f"chosen nuclear-size radius: {core_radius:.5f} angstrom")
print(f"share of 1s integral inside that radius: {100 * inside_core:.2f} %")
print(f"largest Z for a convergent |kappa|=1 integral: {critical_Z:.3f}")
print(f"inner/outer decade ratio, Z=110: {decade_ratio[110]:.4f}")
print(f"inner/outer decade ratio, Z=125: {decade_ratio[125]:.4f}")
print(f"largest relative error, 3D matrices, kappa -4..4: {worst_matrix:.1e}")
print(f"largest relative error, trial functions: {worst_trial:.1e}")
print(f"largest relative Dirac-equation residual: {worst_equation:.1e}")
print("verified")
```

Running it gives:

```
Hydrogenlike Rh44+, point nucleus, Z = 45
speed of light: 137.035999 a.u.
nuclear magneton: 2.723085e-04 a.u.
prefactor mu_N/c: 1.514187e-05 eV angstrom^2
1s gamma: 0.944545
1s ratio Q/P: -0.168873
1s weight of Q^2: 0.027727
1s integral 2PQ/r^2, quadrature: -5655.3782 angstrom^-2
1s integral 2PQ/r^2, closed form: -5655.3782 angstrom^-2
1s enhancement 1/(gamma(2gamma-1)): 1.190779
State table; energies per unit g_I; splitting for I = 1/2
1s1/2: kappa = -1, kappa/(j(j+1)) = -1.333333
  integral 2PQ/r^2 = -5655.3782 angstrom^-2
  A/g_I = 1.14177e-01 eV, nonrelativistic 9.58846e-02 eV, ratio 1.1908
  splitting/g_I = 1.14177e-01 eV
2s1/2: kappa = -1, kappa/(j(j+1)) = -1.333333
  integral 2PQ/r^2 = -758.5575 angstrom^-2
  A/g_I = 1.53146e-02 eV, nonrelativistic 1.19856e-02 eV, ratio 1.2778
  splitting/g_I = 1.53146e-02 eV
2p1/2: kappa = 1, kappa/(j(j+1)) = 1.333333
  integral 2PQ/r^2 = 248.1015 angstrom^-2
  A/g_I = 5.00896e-03 eV, nonrelativistic 3.99519e-03 eV, ratio 1.2537
  splitting/g_I = 5.00896e-03 eV
2p3/2: kappa = -2, kappa/(j(j+1)) = -0.533333
  integral 2PQ/r^2 = -102.1537 angstrom^-2
  A/g_I = 8.24959e-04 eV, nonrelativistic 7.99038e-04 eV, ratio 1.0324
  splitting/g_I = 1.64992e-03 eV
3d3/2: kappa = 2, kappa/(j(j+1)) = 0.533333
  integral 2PQ/r^2 = 18.3780 angstrom^-2
  A/g_I = 1.48415e-04 eV, nonrelativistic 1.42051e-04 eV, ratio 1.0448
  splitting/g_I = 2.96830e-04 eV
3d5/2: kappa = -3, kappa/(j(j+1)) = -0.342857
  integral 2PQ/r^2 = -11.8833 angstrom^-2
  A/g_I = 6.16920e-05 eV, nonrelativistic 6.08791e-05 eV, ratio 1.0134
  splitting/g_I = 1.85076e-04 eV
1s A/(g_I h): 27.6080 THz
1s mean radius: 0.016987 angstrom
share of 1s integral inside mean radius: 95.55 %
chosen nuclear-size radius: 0.00005 angstrom
share of 1s integral inside that radius: 1.50 %
largest Z for a convergent |kappa|=1 integral: 118.677
inner/outer decade ratio, Z=110: 0.6416
inner/outer decade ratio, Z=125: 1.5149
largest relative error, 3D matrices, kappa -4..4: 6.3e-15
largest relative error, trial functions: 4.7e-15
largest relative Dirac-equation residual: 1.6e-08
verified
```
